# Ionizations per Absorbed 92 eV Photon: Ceiling, Mean and First Correction: a numerical check

```python
"""Ionizations per absorbed 92 eV photon in a lithography resist.

Result under test: the count N of ionizations (photoionization included)
obeys N <= floor(E/I), and its mean is E/W by the definition of W.
E: photon energy; I: minimum cost of an ionization; W: mean energy per
ionization. A model cascade shows how W can exceed I: an electron of kinetic
energy T >= I ionizes with probability p, sharing T-I uniformly between two
electrons, or else loses Q to an excitation. Energies are in eV.
"""
import math
import random
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad
from scipy.optimize import brentq

E, I, W, Q = 92.0, 10.0, 23.0, 5.0
eV = const.e


def largest_counts(max_energy, cost):
    """Search all integer energy divisions for the largest electron cascade."""
    best = []
    for kinetic in range(max_energy + 1):
        rest = kinetic - cost
        if rest < 0:
            best.append(0)
        else:
            best.append(1 + max(best[s] + best[rest - s]
                                for s in range(rest + 1)))
    return best


def mean_count(photon, p, h=0.02):
    """Mean ionizations per photon from the cascade's integral equation."""
    k_ion, k_exc = round(I / h), round(Q / h)
    last = round((photon - I) / h)
    n, cumulative = [], [0.0]
    for i in range(last + 1):
        value = 0.0
        if i >= k_ion:
            k = i - k_ion
            shared = 2 * (cumulative[k] + 0.5 * n[k]) / (k + 0.5)
            value = (1 - p) * n[i - k_exc] + p * (1 + shared)
        n.append(value)
        cumulative.append(cumulative[-1] + value)
    return 1 + 0.5 * (n[last - 1] + n[last])


def simulate(photon, p, trials, seed):
    """Follow individual cascades; return counts, excitation, slow energy."""
    rng = random.Random(seed)
    rows = np.empty((trials, 3))
    for j in range(trials):
        count, excited, slow = 1, 0.0, 0.0
        electrons = [photon - I]
        while electrons:
            T = electrons.pop()
            if T < I:
                slow += T
            elif rng.random() < p:
                count += 1
                part = rng.random() * (T - I)
                electrons += [part, T - I - part]
            else:
                excited += Q
                electrons.append(T - Q)
        rows[j] = count, excited, slow
    return rows.T


# Ceiling: exhaustive search against the energy-conservation formula.
for cost in (8, 10, 12):
    best = largest_counts(140, cost)
    for photon in range(cost, 141):
        assert 1 + best[photon - cost] == photon // cost
cap = math.floor(E / I)
mean = E / W
wavelength = 13.5e-9
E_line = const.h * const.c / wavelength / eV
assert math.floor(E_line / I) == cap

# Cascade without excitations, then calibrated to the assumed mean.
lossless = mean_count(E, 1.0)
assert abs(mean_count(2 * E, 1.0) / lossless - 2) < 1e-3
p = brentq(lambda x: mean_count(E, x) - mean, 0.05, 1.0, xtol=1e-8)
offset = Q * (1 - p) / p
energies = [46.0, 92.0, 184.0, 460.0]
means = [mean_count(x, p) for x in energies]
slope = means[-1] / (energies[-1] + offset)
for x, value in zip(energies[1:], means[1:]):
    # One percent allows for the decaying threshold structure at 92 eV.
    assert abs(slope * (x + offset) / value - 1) < 0.01

# Random cascades test the integral equation and the excitation balance.
trials = 60000
N, X, K = simulate(E, p, trials, 7)
N1, X1, K1 = simulate(E, 1.0, 20000, 8)
assert abs(N.mean() - mean) < 5 * N.std() / math.sqrt(trials)
assert abs(N1.mean() - lossless) < 5 * N1.std() / math.sqrt(20000)
assert N.max() <= cap and N1.max() <= cap
difference = X - offset * (N - 1)
assert abs(difference.mean()) < 5 * difference.std() / math.sqrt(trials)
W_from_losses = I + (X.mean() + K.mean()) / N.mean()
assert abs(W_from_losses - W) < 0.2  # sampling error of the mean count

# Film exposure: formula against absorption summed over thin layers.
dose, alpha, thickness = 30.0, 5.0, 30.0  # mJ/cm2, 1/um, nm
incident = dose * 1e-3 / (E * eV) / 1e14  # photons per nm2
absorbed_fraction = 1 - math.exp(-alpha * thickness * 1e-3)
remaining = 1.0
for _ in range(30000):
    remaining *= 1 - alpha * 1e-3 * thickness / 30000
assert abs((1 - remaining) - absorbed_fraction) < 1e-5
photon_density = incident * absorbed_fraction / thickness
ion_density = photon_density * mean

# Sizes of neglected effects.
permittivity, separation, flight = 3.0, 2.0, 3.0  # relative, nm, nm
coulomb_1nm = eV / (4 * math.pi * const.epsilon_0 * permittivity * 1e-9)
pair_energy = coulomb_1nm / separation
missing = (cap + 1) * I - E
critical_separation = coulomb_1nm * (cap + 1) / missing
assert (cap + 1) * pair_energy < missing
escape = flight / (4 * thickness)
escape_integral = dblquad(
    lambda z, mu: 0.5 * math.exp(-z / (flight * mu)) / thickness,
    1e-6, 1.0, 0.0, thickness)[0]
assert abs(escape_integral / escape - 1) < 1e-3
thermal = const.k * 300 / eV

print(f"Photon energy used: {E:.0f} eV")
print(f"Photon energy at {wavelength*1e9:.1f} nm: {E_line:.2f} eV")
print(f"Minimum ionization cost I: {I:.0f} eV")
print(f"Assumed mean energy per ionization W: {W:.0f} eV")
print(f"Ratio E/I: {E/I:.1f}")
print(f"Largest possible number of ionizations: {cap}")
print(f"Energy left after the largest number: {E-cap*I:.0f} eV")
print(f"Energy missing for one more: {missing:.0f} eV")
print(f"Mean number E/W: {mean:.2f}")
print(f"Mean number with the 13.5 nm energy: {E_line/W:.2f}")
print(f"Energy not stored, per ionization: {W-I:.0f} eV")
print(f"Stored fraction I/W: {100*I/W:.1f} %")
for cost in (8, 10, 12):
    print(f"Ceiling for I = {cost} eV: {math.floor(E/cost)}")
for pair in (20, 23, 30):
    print(f"Mean for W = {pair} eV: {E/pair:.2f}")
print(f"Cascade: first electron's kinetic energy: {E-I:.0f} eV")
print(f"Cascade: excitation loss Q: {Q:.0f} eV")
print(f"Cascade without excitations, mean number: {lossless:.2f}")
print(f"Cascade without excitations, W: {E/lossless:.2f} eV")
print(f"Calibrated ionizing probability p: {p:.3f}")
print(f"Energy offset Q(1-p)/p: {offset:.2f} eV")
for x, value in zip(energies, means):
    print(f"Calibrated cascade, W at {x:.0f} eV: {x/value:.2f} eV")
print(f"Simulated photons: {trials}")
print(f"Simulated mean number: {N.mean():.2f}")
print(f"Simulated standard deviation of N: {N.std():.2f}")
print(f"Largest simulated N: {int(N.max())}")
print(f"Share of photons with N = 4: {100*np.mean(N == 4):.0f} %")
print(f"Share with N from 3 to 5: {100*np.mean(abs(N-4) <= 1):.0f} %")
print(f"Mean stored energy per photon: {I*N.mean():.1f} eV")
print(f"Mean excitation energy per photon: {X.mean():.1f} eV")
print(f"Mean slow-electron energy per photon: {K.mean():.1f} eV")
print(f"Dose: {dose:.0f} mJ/cm2")
print(f"Absorption coefficient: {alpha:.0f} per um")
print(f"Film thickness: {thickness:.0f} nm")
print(f"Incident photons: {incident:.1f} per nm2")
print(f"Absorbed fraction: {100*absorbed_fraction:.1f} %")
print(f"Absorbed photons: {photon_density:.3f} per nm3")
print(f"Ionizations: {ion_density:.2f} per nm3")
print(f"Relative permittivity: {permittivity:.0f}")
print(f"Pair attraction at {separation:.0f} nm: {pair_energy:.2f} eV")
print(f"Attraction of ten such pairs: {(cap+1)*pair_energy:.1f} eV")
print(f"Separation that would allow a tenth: {critical_separation:.2f} nm")
print(f"Electron attenuation length: {flight:.0f} nm")
print(f"Escape through top surface: {100*escape:.1f} %")
print(f"Thermal energy at 300 K: {thermal:.3f} eV")
print("every check passed")
```

Running it gives:

```
Photon energy used: 92 eV
Photon energy at 13.5 nm: 91.84 eV
Minimum ionization cost I: 10 eV
Assumed mean energy per ionization W: 23 eV
Ratio E/I: 9.2
Largest possible number of ionizations: 9
Energy left after the largest number: 2 eV
Energy missing for one more: 8 eV
Mean number E/W: 4.00
Mean number with the 13.5 nm energy: 3.99
Energy not stored, per ionization: 13 eV
Stored fraction I/W: 43.5 %
Ceiling for I = 8 eV: 11
Ceiling for I = 10 eV: 9
Ceiling for I = 12 eV: 7
Mean for W = 20 eV: 4.60
Mean for W = 23 eV: 4.00
Mean for W = 30 eV: 3.07
Cascade: first electron's kinetic energy: 82 eV
Cascade: excitation loss Q: 5 eV
Cascade without excitations, mean number: 6.88
Cascade without excitations, W: 13.38 eV
Calibrated ionizing probability p: 0.307
Energy offset Q(1-p)/p: 11.27 eV
Calibrated cascade, W at 46 eV: 20.61 eV
Calibrated cascade, W at 92 eV: 23.00 eV
Calibrated cascade, W at 184 eV: 24.33 eV
Calibrated cascade, W at 460 eV: 25.20 eV
Simulated photons: 60000
Simulated mean number: 4.00
Simulated standard deviation of N: 1.02
Largest simulated N: 8
Share of photons with N = 4: 39 %
Share with N from 3 to 5: 87 %
Mean stored energy per photon: 40.0 eV
Mean excitation energy per photon: 33.7 eV
Mean slow-electron energy per photon: 18.2 eV
Dose: 30 mJ/cm2
Absorption coefficient: 5 per um
Film thickness: 30 nm
Incident photons: 20.4 per nm2
Absorbed fraction: 13.9 %
Absorbed photons: 0.094 per nm3
Ionizations: 0.38 per nm3
Relative permittivity: 3
Pair attraction at 2 nm: 0.24 eV
Attraction of ten such pairs: 2.4 eV
Separation that would allow a tenth: 0.60 nm
Electron attenuation length: 3 nm
Escape through top surface: 2.5 %
Thermal energy at 300 K: 0.026 eV
every check passed
```
